# Thyristor breakover: the small-signal gains decide

**Result.** At fixed anode–cathode voltage, the forward blocking branch loses static stability when the sum of the small-signal gains rises through 1. The sum of the dc gains is then still below 1.

## General statement

Gate current $I_G\ge 0$ enters the p-base, so the cathode current is $I_K=I_A+I_G$. The central junction is reverse biased, without avalanche multiplication, and has a fixed leakage $I_{CO}>0$. The p-n-p part collects $\alpha_p(I_A)\,I_A$ and the n-p-n part $\alpha_n(I_K)\,I_K$. In a stationary state these currents and the leakage add up to $I_A$, which gives

$$I_A=\frac{\alpha_n I_G+I_{CO}}{1-\alpha_n-\alpha_p}.$$

The numerator is positive, so every stationary state with $I_A>0$ has $\alpha_n+\alpha_p<1$.

For stability, take first-order relaxation at constant $I_G$ with a time $\tau>0$:

$$\tau\frac{dI_A}{dt}=F(I_A)=\alpha_pI_A+\alpha_nI_K+I_{CO}-I_A .$$

Define the small-signal gains

$$a_p=\frac{d(\alpha_pI_A)}{dI_A},\qquad a_n=\frac{d(\alpha_nI_K)}{dI_K}.$$

A small deviation then grows at the rate $(a_n+a_p-1)/\tau$. It decays for $a_n+a_p<1$ and grows for $a_n+a_p>1$. Differentiating the stationary balance gives

$$\frac{dI_A}{dI_G}=\frac{a_n}{1-a_n-a_p},$$

which diverges at the same point if $a_n>0$.

## Smallest model

Keep $\alpha_p$ constant and let $\alpha_n=I_K/I_1$ for $0\le I_K<I_1$. Then $a_p=\alpha_p$ and $a_n=2I_K/I_1=2\alpha_n$. With $\delta=1-\alpha_p$, where $0<\delta<1$, the balance is a quadratic:

$$F=\frac{I_K^2}{I_1}-\delta I_K+I_{CO}+\delta I_G=0,$$

$$I_K^{\mp}=\frac{I_1}{2}\left[\delta\mp\sqrt{\delta^2-\frac{4(I_{CO}+\delta I_G)}{I_1}}\right].$$

The lower root has $a_n+a_p<1$ and is stable; the upper root has $a_n+a_p>1$ and is unstable. They merge at

$$I_K^{c}=\frac{\delta I_1}{2},\qquad I_G^{c}=\frac{\delta I_1}{4}-\frac{I_{CO}}{\delta}.$$

There $a_n+a_p=1$, while $\alpha_n+\alpha_p=(1+\alpha_p)/2<1$. For $I_G>I_G^c$, $F$ is positive for all $I_K$ in the range of the gain law. No stationary state remains there, and the current rises: this is breakover.

## Numbers

Consider a model 4H-SiC thyristor at 500 K with assumed parameters $\alpha_p=$ 0.4, $I_1=$ 200 mA and $I_{CO}=$ 0.1 mA. The temperature enters through these assumed values. The gate current for the two separate roots is set to 20 mA.

| State | $I_G$ (mA) | $I_K$ (mA) | $I_A$ (mA) | $\alpha_n+\alpha_p$ | $a_n+a_p$ |
|---|---|---|---|---|---|
| Stable root | 20 | 25.6 | 5.65 | 0.528 | 0.656 |
| Merging point | 29.8 | 60 | 30.2 | 0.700 | 1 |
| Unstable root | 20 | 94.4 | 74.4 | 0.872 | 1.34 |

## Comparison with the general statement

The model loses stability exactly where the general growth rate changes sign. Its dc gains would sum to 1 at $I_K=\delta I_1=$ 120 mA, twice the current at the merging point. But there $F=I_{CO}+\delta I_G>0$, so that point is not a stationary state, as the general balance requires.